# Why sampling squared determinant amplitudes stalls in weakly correlated molecules

The energy of a network wave function for a closed-shell molecule has stopped improving, and one must decide whether to draw ten times more samples or to change the way samples are drawn. The answer depends on how many of the present samples are different from one another. If nearly all of them are the same determinant, more samples bring new information slowly, and the rate can be calculated.

## The model and its solution

Let the wave function be expanded in determinants, each specified by its occupied orbitals, with real normalized amplitudes \(c_n\). Sampling squared amplitudes means drawing determinant \(n\) with probability \(p_n=c_n^2\). I take the draws to be independent; Markov chains are considered later. Energies are in hartree.

The model has a reference determinant \(0\) and \(K\) equivalent double excitations \(d\). The reference energy is the zero of energy, each double lies at \(\Delta>0\), each couples to the reference with matrix element \(V\), and the doubles do not couple to one another. In the ground state all \(c_d\) are equal, and the eigenvalue equations are

\[
E c_0=KVc_d,\qquad Ec_d=Vc_0+\Delta c_d .
\]

The second equation gives the amplitude ratio

\[
\frac{c_d}{c_0}=-\frac{V}{\Delta-E}.
\]

Inserting it in the first gives \(E(\Delta-E)=-KV^2\), or \(E^2-\Delta E-KV^2=0\). The lower root is

\[
E=\frac{\Delta-\sqrt{\Delta^2+4KV^2}}{2}.
\]

Each double contributes \(e_d=Vc_d/c_0=-V^2/(\Delta-E)\) to the energy, and \(E=Ke_d\). Its weight relative to the reference is \(p_d/p_0=V^2/(\Delta-E)^2\). Dividing the two expressions,

\[
|e_d|=(\Delta-E)\frac{p_d}{p_0}.
\]

For weak coupling, \(KV^2\ll\Delta^2\), we have \(E\to0\) and \(p_0\to1\), so that to leading order

\[
p_d\simeq\frac{V^2}{\Delta^2},\qquad |e_d|\simeq\frac{V^2}{\Delta}\simeq\Delta\,p_d .
\]

Weight and energy are both of second order in the coupling. Halving \(V\) makes each double four times rarer among the samples, yet the correlation energy still consists entirely of the doubles' contributions. In the opposite limit, \(KV^2\gg\Delta^2\), \(E\to-\sqrt K\,|V|\) and the total weight of the doubles relative to the reference tends to one, so \(p_0\to1/2\). The reference then takes half of the draws instead of nearly all of them.

## Counting the draws

The chance that \(N\) draws all miss a determinant of weight \(p_d\) is \((1-p_d)^N\). The mean number of draws up to its first appearance is the sum, over \(k=0,1,2,\dots\), of the probability that it is still unseen after \(k\) draws:

\[
\sum_{k=0}^{\infty}(1-p_d)^k=\frac1{p_d}=\frac1{c_d^2}.
\]

To see it with probability \(1-\delta\), set \((1-p_d)^N=\delta\):

\[
N=\frac{\ln\delta}{\ln(1-p_d)}\simeq\frac{\ln(1/\delta)}{p_d}\qquad(p_d\ll1).
\]

For 95 % confidence, \(\ln 20\simeq3.0\), so a double of weight \(10^{-4}\) needs about 30,000 draws and one of weight \(10^{-6}\) about 3.0 million. Combined with the leading-order energy relation, the mean wait is \(1/p_d\simeq\Delta/|e_d|\): at a given \(\Delta\), the smaller the energy contribution one wants to resolve, the longer the wait, in inverse proportion.

The mean number of distinct determinants in \(N\) draws is the sum of the probabilities that each has appeared,

\[
\langle D_N\rangle=\sum_n\left[1-(1-p_n)^N\right]\le 1+N(1-p_0).
\]

The reference contributes at most one. Every other term is at most \(Np_n\), because the chance of at least one appearance cannot exceed the mean number of appearances. The remaining weights add up to \(1-p_0\), which gives the bound. It is approached when few of the non-reference draws are repeats; later the distinct count falls well below it.

Seeing all \(K\) doubles takes longer than seeing a particular one. When \(j\) of them have been found, the next draw finds a new one with probability \((K-j)p_d\), so that stage lasts \(1/[(K-j)p_d]\) draws on average. Summing the stages,

\[
\langle T\rangle=\frac1{p_d}\sum_{j=0}^{K-1}\frac1{K-j}=\frac{H_K}{p_d},\qquad H_K=\sum_{k=1}^{K}\frac1k .
\]

For unequal weights \(p_i\), imagine the draws made at random times with unit mean rate. The appearances of different determinants are then independent Poisson processes with rates \(p_i\), and all have appeared by time \(t\) with probability \(\prod_i(1-e^{-p_it})\). The mean of a positive time is the integral of the probability that it exceeds \(t\). Since the mean interval between draws is one, the mean time equals the mean number of draws:

\[
\langle T\rangle=\int_0^\infty\left[1-\prod_i\left(1-e^{-p_it}\right)\right]dt .
\]

## What does not stall

For an exact eigenstate, the energy estimate is not harmed by repetition. The quantity averaged is the local energy

\[
E_{\rm loc}(n)=\sum_m H_{nm}\frac{c_m}{c_n}.
\]

For an eigenstate the sum \(\sum_mH_{nm}c_m\) equals \(Ec_n\), so \(E_{\rm loc}(n)=E\) wherever \(c_n\ne0\). A batch containing nothing but the reference gives the right energy, because the sum over \(m\) asks the network for the amplitudes of all connected doubles, drawn or not. For an approximate state this protection is incomplete. If all doubles are 5 % too small relative to the reference, such a batch misses 5 % of the correlation energy, although the energy averaged over all determinants is wrong only to second order in the amplitude error.

The situation changes if that sum is restricted to determinants in the batch, as may be done to save amplitude evaluations. At the reference, the restricted sum contains the energy contributions of the doubles already seen. In the model the local energy at the reference therefore recovers, on average, a share \(1-(1-p_d)^N\) of the correlation energy. For a molecule with Hartree-Fock orbitals, singles do not couple to the reference, and a two-body Hamiltonian does not connect it to triples or higher excitations. With \(e_d=H_{0d}c_d/c_0\), the mean share is

\[
F(N)=\frac{1}{E_{\rm corr}}\sum_d e_d\left[1-(1-p_d)^N\right].
\]

This is a measure of coverage with accurate amplitudes. It is not the batch average of the restricted local energies, which also includes those of the excited determinants drawn, nor the variational energy obtained by diagonalizing the Hamiltonian in the sampled set.

## Why learning slows down

Let \(\theta\) be a real network parameter and \(O_n=\partial\ln|c_n|/\partial\theta\), so that \(\partial c_n/\partial\theta=c_nO_n\). During optimization the amplitudes need not be normalized, and the energy is \(E=\sum_{nm}c_nH_{nm}c_m/\sum_nc_n^2\). Differentiating numerator and denominator, with \(H\) real and symmetric,

\[
\frac{\partial E}{\partial\theta}
=\frac{2\sum_nO_nc_n\sum_mH_{nm}c_m-2E\sum_nO_nc_n^2}{\sum_nc_n^2}
=2\sum_np_n\left[E_{\rm loc}(n)-E\right]O_n ,
\]

where \(p_n\) is now the normalized weight. The sampled estimate replaces the average over \(p_n\) by the batch average and \(E\) by the batch mean \(\bar E\). The deviations \(E_{\rm loc}-\bar E\) add to zero over the batch, so subtracting a constant from every \(O_n\) changes nothing. Choose the constant to make \(O_0=0\). Draws of the reference then help to fix \(\bar E\), but carry no derivative information of their own.

Suppose first that \(\theta\) controls a single double, with \(O_d=1\) and all other \(O_n=0\). If it occurs \(m\) times in the batch, the gradient estimate is \(2(m/N)[E_{\rm loc}(d)-\bar E]\). It vanishes when \(m=0\), however wrong the amplitude may be. When the relative error of the bracket, caused by \(\bar E\), is small compared with the relative noise of \(m\), as it is for a rare double whose local energy is far from the mean, the noise comes from \(m\), which has mean \(Np_d\) and variance \(Np_d(1-p_d)\). The relative standard deviation is

\[
\frac{\sqrt{Np_d(1-p_d)}}{Np_d}=\sqrt{\frac{1-p_d}{Np_d}} .
\]

A relative noise \(r\) requires about \(1/(r^2p_d)\) draws. For 10 % noise this is a hundred times the mean wait for one appearance.

Now let one parameter scale all \(K\) doubles of the model together. Every non-reference draw contributes the same local energy. For small \(1-p_0\) the error of \(\bar E\) can still be neglected, \(p_d\) in the noise formula is replaced by \(Kp_d=1-p_0\), and the noise falls by a factor of about \(\sqrt K\). Parameter sharing is thus a real advantage of a network over a table of amplitudes, but it helps to the extent that the doubles need the same correction. Distinguishing one from another still requires samples that distinguish them.

## A molecule with unequal doubles

A real molecule replaces the \(K\) equal weights by a wide distribution. I take gaseous NaCl at a chosen internuclear distance of 4.5 bohr in the def2-SVP basis. The restricted Hartree-Fock determinant is the reference. Eight valence electrons are distributed over ten orbitals: the four occupied valence orbitals and the six virtual natural orbitals of highest occupation from second-order perturbation theory. Iterative diagonalization in the resulting 44,100 determinants gives the ground state. Core correlation, the other virtual orbitals, basis incompleteness, relativity and nuclear motion are left out, so the weights belong to this level of theory.

The correlation energy in this space is \(-0.0946\) hartree, or \(-2.57\) eV. The reference has \(p_0=0.962\), all doubles together 0.0371, and singles and higher excitations less than 0.001. Among 100 draws, about 96 are the reference on average.

The heaviest double has \(|c_d|=0.0432\) and \(p_d=1.86\times10^{-3}\). Its mean wait is \(1/p_d=537\) draws, and 95 % confidence takes about 1,600. It contributes \(e_d=-0.00419\) hartree and lies \(\Delta_d=H_{dd}-H_{00}=1.79\) hartree above the reference. The leading-order wait, \(1.79/0.00419\simeq430\), is about 20 % shorter than the actual one. The cause can be read from the eigenvalue equation for \(c_d\), which gives

\[
\frac{|e_d|p_0}{p_d}=\Delta_d-E_{\rm corr}+\sum_{m\ne0,d}H_{dm}\frac{c_m}{c_d}.
\]

The left side is \(0.004186\times0.9622/0.001863\simeq2.16\) hartree. The first two terms on the right give \(1.794+0.095\simeq1.89\) hartree. The remaining 0.27 hartree comes from coupling to other excited determinants, which the model leaves out.

The formulas for \(\langle D_N\rangle\) and \(F(N)\), evaluated with the computed weights, give:

| Draws \(N\) | Mean distinct | Share \(F(N)\) |
|---:|---:|---:|
| \(10^2\) | 4.6 | 0.071 |
| \(10^3\) | 28 | 0.465 |
| \(10^4\) | 94 | 0.920 |
| \(10^5\) | 206 | 0.995 |
| \(10^6\) | 559 | 0.9997 |

At \(10^4\) draws, more than 99 % of the draws repeat a determinant already seen. Ten times more draws raise the distinct count by a factor of 2.2. The bound \(1+N(1-p_0)\) is about 380 at \(10^4\), four times the actual 94, because the non-reference draws also repeat one another.

The stall is a slow approach and not a complete stop. At \(10^4\) draws the unseen share is 0.080, or \(0.080\times0.0946\simeq0.0076\) hartree; at \(10^5\) it is about 0.0005 hartree. Reaching a 99 % mean share takes about 61,000 draws. If all doubles were as heavy as the heaviest, the unseen share at \(10^4\) draws would be about \(e^{-18.6}\), which is negligible. The 8 % that remains is therefore due to the lighter doubles.

There are 98 doubles with \(|e_d|>10^{-4}\) hartree, the lightest of weight \(4.5\times10^{-5}\). Numerical evaluation of the integral for \(\langle T\rangle\) gives 73,000 draws to see them all. This lies between the mean wait for the lightest alone, 22,000, and the value \(H_{98}/(4.5\times10^{-5})\simeq1.15\times10^5\) that would hold if all were as rare as the lightest.

Measuring a gradient precisely is costlier than discovery. Halve the amplitudes of all doubles and renormalize, as a stand-in for an unfinished optimization. The heaviest double then has weight \(4.79\times10^{-4}\), and its local energy lies 2.27 hartree below the mean. The gradient for its own logarithmic amplitude is \(2(4.79\times10^{-4})(-2.27)\simeq-0.0022\) hartree: increasing the amplitude lowers the energy, as it should. Determining this gradient to 10 % takes about \(100/(4.79\times10^{-4})\simeq2.1\times10^5\) draws. An optimization step need not be this precise: with the local energy so far below the mean, a single appearance of the double already gives the sign of its gradient. But halving the amplitudes has made that appearance about four times rarer.

## Changing the sampler

A Metropolis chain with symmetric proposals does not escape the count. In the stationary state, moves out of non-reference determinants occur at a rate of at most \(1-p_0\) per step, since the chain must be there to leave. Moves out of the reference are balanced by moves into it, which are among the moves just counted. The total rate of accepted moves between different determinants is therefore at most \(2(1-p_0)\), here 0.076. At least 92 % of the steps leave the determinant unchanged, whatever symmetric proposal is used. The wait for a given determinant can also be much longer than \(1/p_d\). Suppose that each of \(K\) equally heavy doubles is proposed from the reference with probability \(1/K\) and can be reached only from there. A step from the reference then enters a given double with probability \(p_d/(Kp_0)\), so for \(p_0\) near one the mean wait is about \(K/p_d\).

Storing each distinct determinant once with its multiplicity saves network evaluations, but finds no new determinants. A more direct remedy is to treat the reference separately:

\[
\sum_np_nf_n=p_0f_0+(1-p_0)\sum_{n\ne0}\frac{p_n}{1-p_0}f_n .
\]

Drawing from the second sum multiplies every small weight by \(1/(1-p_0)\simeq26\). The wait for the heaviest double falls from 537 to 20 draws, and \(10^4\) draws find 299 distinct determinants instead of 94. The gain requires a sampler that avoids the reference from the start; discarding reference draws after making them saves nothing. If the network is not normalized, \(p_0\) must also be estimated separately.

One may instead draw from \(q_n=|c_n|/S\), with \(S=\sum_n|c_n|\), and correct averages with weights proportional to \(p_n/q_n\), that is, to \(|c_n|\). In NaCl, \(10^4\) such draws find about 1,800 distinct determinants. The heaviest double, however, now waits 92 draws, longer than with the reference removed. From this wait, \(S=0.04316\times92.3\simeq3.98\), and the reference still takes \(0.981/3.98\simeq25\) % of the draws. Drawing from \(|c_n|\) beats removal of the reference for a given determinant when \(|c_n|/S>c_n^2/(1-p_0)\), or

\[
|c_n|<\frac{1-p_0}{S}\simeq0.0095,
\]

which means weights below about \(9\times10^{-5}\). It favours the light tail. The price is uneven weights. With \(w_n=|c_n|\), the usual effective fraction of a large weighted sample is

\[
\frac{\left(\sum_nq_nw_n\right)^2}{\sum_nq_nw_n^2}
=\frac{(1/S)^2}{\sum_n|c_n|^3/S}
=\frac{1}{S\sum_n|c_n|^3}\simeq0.27 .
\]

By this measure \(10^4\) draws count as about 2,700 equally weighted ones. The measure refers to the weights alone; the variance of a particular observable also depends on how its values are correlated with them.

Reference dominance fades with system size. For \(M\) non-interacting copies the wave function is a product, so the reference weight is \(p_0^M\); with the NaCl value it falls to one half at \(M=18\). Draws then differ more often, but the determinant in which one named copy is doubly excited and all others are in their reference has weight \(p_dp_0^{M-1}\), smaller than before. A large distinct count alone does not show that the important determinants have been covered.

For the decision at the start, compare the distinct count with \(N\), and \(Np_d\) with one for the smallest double that matters. For a Markov chain, \(N\) here must be the number of effectively independent draws. If \(Np_d\) is already large, more draws will not cure the plateau by finding that double. If it is small and the reference fills the batch, drawing independently from the other determinants alone shortens the mean wait for each of them by a factor \(1/(1-p_0)\), before the number of draws is raised at all. For a Markov chain the gain also depends on how its moves connect the determinants once the reference is removed.
